How the energy and width of a coherent alloy interface respond to a change

QUESTION

A film of a model alloy, a solute in a host crystal, is laterally matched to its template at 1000 K. Its composition varies only along the growth direction x, and it has separated into a solute-poor and a solute-rich layer. The boundary between them is diffuse. Four changes are made, one at a time:

A. The temperature falls to 960 K.
B. The penalty on composition gradients doubles.
C. The template changes from the pure host to the relaxed alloy with a solute fraction of 0.2.
D. The strain-energy coefficient rises slightly.

In which direction, and by what factor, do the interface energy σ and the width ℓ change?

THE MODEL

Let c be the fraction of lattice sites occupied by solute and N_v the number of lattice sites per volume, taken as constant. The film is a regular solution with free energy per lattice site

f(c) = Ω₀c(1 − c) + B(c − c_s)² + k_BT[c ln c + (1 − c) ln(1 − c)].

The first term is the chemical interaction. The second is the strain energy of a layer held at the in-plane lattice parameter of the relaxed alloy with solute fraction c_s. It assumes a lattice parameter linear in c, elastic constants independent of c, and free relaxation along x. The total free energy per area is

F = N_v ∫ [f(c) + κ(dc/dx)²] dx,

with κ positive and constant. Ω₀, B, κ and N_v do not depend on temperature.

The strain term can be rewritten as

B(c − c_s)² = −Bc(1 − c) + B(1 − 2c_s)c + Bc_s².

The solute is conserved, so σ is measured from the common tangent to f(c). Constant and linear terms then cancel. What remains is a regular solution with the interaction Ω = Ω₀ − B.

THE RESULT

Let Δf be the height of f above the common tangent, which touches at the binodal compositions c_a < c_b. Minimising F gives the first integral Δf − κ(dc/dx)² = 0, where the constant is zero because both terms vanish far from the interface. The two terms therefore contribute equally, and

σ = N_v ∫ 2√(κΔf) dc, taken from c_a to c_b.

Without its linear term, f is symmetric about c = 1/2. With u = c − 1/2, its expansion to fourth order is

f = constant − 2k_B(T_c − T)u² + (4/3)k_BT u⁴, where T_c = Ω/(2k_B).

For T below T_c this gives

Δf = W(c − c_a)²(c − c_b)²,
W = (4/3)k_BT,
c_b − c_a = √[3(T_c − T)/T].

The first integral now yields a tanh profile centred at x = 0:

c = 1/2 + [(c_b − c_a)/2] tanh(2x/ℓ).

Here ℓ is defined as c_b − c_a divided by the slope at the centre, so ℓ = 4√(κ/W)/(c_b − c_a). The energy integral gives σ = N_v√(κW)(c_b − c_a)³/3. Inserting W and the composition gap:

σ = 2√(κk_BT) N_v [(T_c − T)/T]^(3/2)
ℓ = 2√{κ/[k_B(T_c − T)]}

To leading order as T approaches T_c from below, σ varies as (T_c − T)^(3/2) and ℓ as (T_c − T)^(−1/2).

STARTING POINT

The model parameters are assumed: Ω₀ = 0.26 eV, B = 0.08 eV, κ = 0.02 eV nm² and N_v = 4 × 10²² cm⁻³. They give:

- T_c = 1044 K, so T_c − T = 44.4 K
- c_b − c_a = 0.365
- σ = 31.1 meV/nm²
- ℓ = 4.57 nm

REASONING FIRST

A. Cooling. T_c stays fixed, so T_c − T grows. The binodal compositions move apart and the barrier between them rises. Both effects raise σ. The slope at the centre grows as the square of the composition gap, while the gap itself grows as its first power, so the interface becomes narrower. T_c − T roughly doubles. The power laws then predict that σ rises by a factor near 2.83 and ℓ falls by a factor near 1.41.

B. Larger gradient penalty. The binodal compositions do not contain κ and stay put. Writing x = √κ s turns the excess energy into

√κ N_v ∫ [Δf + (dc/ds)²] ds.

All lengths and the interface energy therefore scale as √κ. Doubling κ raises both σ and ℓ by a factor of 1.41. Here a wider interface costs more, whereas in case A the narrower interface costs more. Width alone does not reveal the sign of the energy change.

C. Different template. The strain energy of each layer changes, which might suggest a change in σ. But c_s enters f(c) through a constant and a term linear in c, and both cancel against the common tangent. Neither σ nor ℓ changes.

D. Larger strain coefficient. The strain energy is convex in c and contributes −B to Ω, so it opposes separation. An increase δB lowers T_c by δB/(2k_B). Let B rise to an assumed 0.084 eV. T_c then drops by 23.2 K, which roughly halves T_c − T. The prediction is that σ falls to about 0.354 of its starting value and ℓ rises by a factor near 1.41.

CALCULATION

The changed inputs go into the two formulas for σ and ℓ. As a check, the same ratios are computed from the full logarithmic f(c), with its binodal compositions found numerically and σ obtained from the integral over √(κΔf). Each ratio is the new value divided by the starting value.

Change | σ ratio, formula | σ ratio, full f(c) | ℓ ratio, formula | ℓ ratio, full f(c)
A. T to 960 K | 2.73 | 2.58 | 0.725 | 0.717
B. κ to 0.04 eV nm² (assumed) | 1.41 | 1.41 | 1.41 | 1.41
C. c_s from 0 to 0.2 | 1.00 | 1.00 | 1.00 | 1.00
D. B to 0.084 eV | 0.330 | 0.340 | 1.45 | 1.46

The full f(c) confirms every predicted direction. At the starting point it gives σ = 29.3 meV/nm² and ℓ = 4.51 nm.

ONE STEP FURTHER

What if B rises to an assumed 0.09 eV? The critical temperature becomes 986 K, which lies below the film temperature. The curvature of the free energy is

d²f/dc² = k_BT/[c(1 − c)] − 4k_BT_c.

Since c(1 − c) is at most 1/4, this curvature is at least 4k_B(T − T_c), which is now positive. The curve f(c) has no common tangent touching at two compositions, so the two layers mix and no equilibrium interface remains.

The threshold follows from T_c = T:

B = Ω₀ − 2k_BT = 0.0877 eV.

As B approaches this value from below, σ goes to zero and ℓ grows without bound.

SUMMARY OF THE RESPONSE

To predict a change, first ask whether it alters T_c − T. If T_c − T grows, σ rises and ℓ falls, as in case A; if it shrinks, the signs reverse, as in case D. If the change acts on κ alone, σ and ℓ move together as √κ. If it adds to f(c) only a constant or a term linear in c, neither responds.